**Hydricity of a metal hydride from a thermodynamic cycle**

The program tests $\Delta G_{\mathrm{H^-}}=RT\ln10\,\mathrm{p}K_a+2FE^\circ+G_{\mathrm{HH}}$ for the reaction MH⁺ → M²⁺ + H⁻. Here pKa belongs to MH⁺, $E^\circ$ is the two-electron potential of M²⁺/M⁰ against ferrocenium/ferrocene, and $G_{\mathrm{HH}}$ is the free energy of H⁺ + 2e⁻ → H⁻ with electrons at 0 V of that reference. For 12 sets of arbitrary species free energies, it obtains pKa and $E^\circ$ from simulated equilibria and asserts that the formula agrees with both a simulated hydride exchange and the definition; the largest mismatch is 6.0e-08 kcal/mol. The sets include both orders of the one-electron potentials and solvent binding to M²⁺, and further assertions cover a change of reference couple and the relations with H₂. The program also asserts the screening formula against a numerical solution of the linear Poisson–Boltzmann equation, and the propagated uncertainty against random sampling. For rough inputs in the regime of a nickel bis(diphosphine) hydride, the output gives a hydricity of 62.20 kcal/mol with an uncertainty of 1.26 kcal/mol from the assumed input errors. It also prints estimates for electrolyte, solvent binding and temperature, which depend on the assumed values printed beside them.

## Program and output

```python
"""
Result under test: hydricity of a metal hydride MH+ in acetonitrile,
  dG(MH+ -> M2+ + H-) = RT ln10 * pKa(MH+) + 2 F E(M2+/M0) + G_HH
pKa  : acidity of MH+ (MH+ -> M0 + H+)
E    : two-electron reduction potential of M2+/M0 versus ferrocenium/ferrocene
G_HH : free energy of H+ + 2e- -> H-, electrons at 0 V of the same reference
Energies are in kcal/mol, potentials in V. Tests use arbitrary free energies
of the species and simulated equilibrium measurements.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import logsumexp, xlogy

KCAL = 1000.0 * const.calorie
T = 298.15
RT = const.R * T / KCAL
F = const.N_A * const.e / KCAL
LN10RT = RT * np.log(10.0)


def hydricity(pka, e_two, g_hh):
    return LN10RT * pka + 2 * F * e_two + g_hh


def minimise(func):
    return minimize_scalar(func, bounds=(1e-9, 1 - 1e-9), method="bounded",
                           options={"xatol": 1e-11})


def exchange_extent(dg, bind=None):
    """Extent of X + Y -> P + Q from equal amounts, by Gibbs minimization.
    If bind is given, P may also bind solvent with that free energy."""
    def gibbs(x):
        g = x * dg + RT * (2 * xlogy(1 - x, 1 - x) + xlogy(x, x))
        if bind is None:
            return g + RT * xlogy(x, x)

        def pool(f):
            free, bound = x * (1 - f), x * f
            return bound * bind + RT * (xlogy(free, free) + xlogy(bound, bound))
        return g + minimise(pool).fun
    return minimise(gibbs).x


def measured_dg(dg, bind=None):
    """Apparent reaction free energy from the equilibrium composition."""
    x = exchange_extent(dg, bind)
    return -2 * RT * np.log(x / (1 - x))


# --- Only one combination of the three steps gives hydride release ---
# columns: MH+, M0, M2+, H+, H-, electron
steps = np.array([[-1, 1, 0, 1, 0, 0],
                  [0, -1, 1, 0, 0, 2],
                  [0, 0, 0, -1, 1, -2]], float)
release = np.array([-1, 0, 1, 0, 1, 0], float)
weights, _, rank, _ = np.linalg.lstsq(steps.T, release, rcond=None)
assert rank == 3 and np.allclose(steps.T @ weights, release)
assert np.allclose(weights, 1.0)

# --- Simulated measurements on arbitrary sets of free energies ---
rng = np.random.default_rng(7)
worst_cycle = 0.0
separations = []
N_SETS = 12
for _ in range(N_SETS):
    m0, m2, mh, hp, hm, h2, base, acc, fc, fcp = rng.uniform(-50, 50, 10)
    m1 = 0.5 * (m0 + m2) + rng.uniform(-4, 4)
    bind = rng.uniform(-2, 2)
    # partners chosen so that the exchanges can be measured
    base_h = base + mh - m0 + rng.uniform(-2, 2)
    acc_h = acc + mh - m2 + rng.uniform(-2, 2)

    # acidity from proton exchange with the base
    pka_base = (base + hp - base_h) / LN10RT
    dg_proton = measured_dg(m0 + base_h - mh - base)
    pka = pka_base + dg_proton / LN10RT

    estimates, potentials = [], []
    for shift in (0.0, 10.0):          # two different reference couples
        ref = fc + shift - fcp         # electron free energy at 0 V

        def log_pop(e):
            mu_e = ref - F * e
            oxidised = logsumexp([-m2 / RT, -(m2 + bind) / RT])
            return np.array([-m0 / RT, -(m1 + mu_e) / RT,
                             oxidised - 2 * mu_e / RT])

        def excess(e):
            a = log_pop(e)
            p = np.exp(a - logsumexp(a))
            return p[2] - p[0]

        e_two = brentq(excess, -15, 15, xtol=1e-13)
        e_low = brentq(lambda e: log_pop(e)[1] - log_pop(e)[0], -30, 30)
        e_high = brentq(lambda e: log_pop(e)[2] - log_pop(e)[1], -30, 30)
        assert abs(e_two - 0.5 * (e_low + e_high)) < 1e-7
        g_hh = hm - hp - 2 * ref
        estimates.append(hydricity(pka, e_two, g_hh))
        potentials.append(e_two)
    separations.append(e_high - e_low)
    assert abs(potentials[1] - potentials[0]) > 0.1
    assert abs(estimates[1] - estimates[0]) < 1e-5

    # hydricity from hydride exchange, and from its definition
    hyd_acc = acc + hm - acc_h
    by_exchange = hyd_acc + measured_dg(m2 + acc_h - mh - acc, bind)
    pool_mu = -RT * logsumexp([-m2 / RT, -(m2 + bind) / RT])
    by_definition = pool_mu + hm - mh
    worst_cycle = max(worst_cycle, abs(estimates[0] - by_exchange),
                      abs(estimates[0] - by_definition))

    # hydrogen relations: threshold acid and the H+/H2 potential
    het = hp + hm - h2
    bh_zero = brentq(lambda bh: pool_mu + base + h2 - mh - bh, -500, 500)
    pka_zero = (base + hp - bh_zero) / LN10RT
    assert abs(pka_zero - (het - estimates[0]) / LN10RT) < 1e-4
    e_h2 = brentq(lambda e: 2 * hp + 2 * (ref - F * e) - h2, -50, 50)
    assert abs(g_hh - (het - 2 * F * e_h2)) < 1e-7
assert worst_cycle < 1e-4   # limited by the numerical Gibbs minimum
assert min(separations) < 0 < max(separations)

# --- Worked example: round, rough values for a Ni bis(diphosphine) hydride ---
PKA, E_II_I, E_I_0 = 14.0, -0.70, -0.90
G_HH, HET_H2, HYD_ACCEPTOR = 80.0, 76.0, 64.0
e_mean = 0.5 * (E_II_I + E_I_0)
term_acid, term_redox = LN10RT * PKA, 2 * F * e_mean
hyd = hydricity(PKA, e_mean, G_HH)
dg_exchange = hyd - HYD_ACCEPTOR
k_exchange = np.exp(-dg_exchange / RT)
conversion = np.sqrt(k_exchange) / (1 + np.sqrt(k_exchange))
# rebuild species free energies by single steps and repeat the exchange
mu_mh = -LN10RT * PKA
mu_m2 = F * E_I_0 + F * E_II_I
extent = exchange_extent(mu_m2 + G_HH - mu_mh - HYD_ACCEPTOR)
assert abs(extent - conversion) < 1e-6
pka_threshold = (HET_H2 - hyd) / LN10RT
dg_self = hyd + LN10RT * PKA - HET_H2
e_h_h2 = (HET_H2 - G_HH) / (2 * F)

# --- Electrolyte activity: extended Debye-Hueckel, rough medium values ---
EPS, IONIC, RADIUS = 36.0, 0.10, 5.0      # relative, mol/L, angstrom
bjerrum = const.e**2 / (4 * np.pi * const.epsilon_0 * EPS * const.k * T) * 1e10
kappa = np.sqrt(8 * np.pi * bjerrum * const.N_A * IONIC * 1e-27)
ln_gamma = -bjerrum * kappa / (2 * (1 + kappa * RADIUS))
r = np.linspace(RADIUS, RADIUS + 15 / kappa, 400)
guess = np.exp(-kappa * (r - RADIUS))
sol = solve_bvp(lambda x, y: np.vstack([y[1], kappa**2 * y[0]]),
                lambda a, b: np.array([RADIUS * a[1] - a[0] + bjerrum, b[0]]),
                r, np.vstack([guess, -kappa * guess]), tol=1e-7, max_nodes=20000)
assert sol.success
ln_gamma_num = 0.5 * (sol.sol(RADIUS)[0] - bjerrum) / RADIUS
assert abs(ln_gamma_num / ln_gamma - 1) < 1e-4
charges = np.array([1, 0, 2, 1, -1, 0])   # same order as the step columns
dz2_release = release @ charges**2
dz2_redox = steps[1] @ charges**2 - 2     # two ferrocenium ions are consumed
dz2_const = steps[2] @ charges**2 + 2     # two ferrocenium ions are formed
dz2_acid = steps[0] @ charges**2
assert dz2_acid + dz2_redox + dz2_const == dz2_release
salt_total = RT * ln_gamma * dz2_release
salt_redox = RT * ln_gamma * dz2_redox

# --- Other neglected effects ---
BIND = -1.0                              # assumed solvent binding free energy
bind_shift = -RT * np.log1p(np.exp(-BIND / RT))
assert abs(measured_dg(0.5, BIND) - measured_dg(0.5) - bind_shift) < 1e-5
ENTROPY, DT = 20.0, 25.0                 # assumed size, cal/(mol K), and K
heat_shift = ENTROPY * DT / 1000
ln10rt_hot = LN10RT * (T + DT) / T
first_wave_error = hydricity(PKA, E_II_I, G_HH) - hyd

# --- Independent input uncertainties ---
S_PKA, S_E, S_G = 0.3, 0.02, 1.0
sigma = np.sqrt((LN10RT * S_PKA)**2 + 2 * (F * S_E)**2 + S_G**2)
n = 200000
e_draw = 0.5 * (rng.normal(E_II_I, S_E, n) + rng.normal(E_I_0, S_E, n))
draws = hydricity(rng.normal(PKA, S_PKA, n), e_draw, rng.normal(G_HH, S_G, n))
assert abs(draws.std() / sigma - 1) < 0.01


def show(label, value, unit="", digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("temperature", T, "K")
show("RT ln10", LN10RT, "kcal/mol per pKa unit", 4)
show("2F", 2 * F, "kcal/mol per V", 3)
print(f"simulated sets of free energies: {N_SETS}")
print(f"largest cycle mismatch: {worst_cycle:.1e} kcal/mol")
show("lowest E(II/I)-E(I/0) in sets", min(separations), "V", 3)
show("highest E(II/I)-E(I/0) in sets", max(separations), "V", 3)
print("EXAMPLE (rough round inputs)")
show("pKa of MH+", PKA, "", 1)
show("E(II/I) vs Fc+/Fc", E_II_I, "V")
show("E(I/0) vs Fc+/Fc", E_I_0, "V")
show("two-electron potential", e_mean, "V")
show("G(H+ -> H-)", G_HH, "kcal/mol", 1)
show("H2 heterolysis free energy", HET_H2, "kcal/mol", 1)
show("implied E(H+/H2) vs Fc+/Fc", e_h_h2, "V", 3)
show("acidity term", term_acid, "kcal/mol")
show("oxidation term", term_redox, "kcal/mol")
show("HYDRICITY", hyd, "kcal/mol")
show("HYDRICITY", hyd * const.calorie, "kJ/mol", 1)
show("HYDRICITY per molecule", hyd / F, "eV", 3)
show("acceptor: hydricity of AH", HYD_ACCEPTOR, "kcal/mol", 1)
show("exchange free energy", dg_exchange, "kcal/mol")
show("exchange equilibrium constant", k_exchange, "", 1)
show("converted fraction, formula", conversion, "", 4)
show("converted fraction, Gibbs minimum", extent, "", 4)
show("threshold pKa for H2", pka_threshold, "", 1)
show("2 MH+ -> M2+ + M0 + H2", dg_self, "kcal/mol")
print("NEGLECTED EFFECTS AND ERRORS")
show("relative permittivity (rough)", EPS, "", 0)
show("ionic strength", IONIC, "mol/L")
show("closest approach of ion centres (assumed)", RADIUS, "angstrom", 1)
show("Bjerrum length", bjerrum, "angstrom", 1)
show("screening length", 1 / kappa, "angstrom", 1)
show("ln gamma, unit charge, formula", ln_gamma, "", 4)
show("ln gamma, unit charge, numerical", ln_gamma_num, "", 4)
show("electrolyte shift of hydricity", salt_total, "kcal/mol")
show("part in potential vs Fc+/Fc", salt_redox, "kcal/mol")
show("solvent binding (assumed)", BIND, "kcal/mol", 1)
show("hydricity shift by binding", bind_shift, "kcal/mol")
show("temperature rise", DT, "K", 0)
show("reaction entropy size (assumed)", ENTROPY, "cal/(mol K)", 0)
show("size of thermal shift", heat_shift, "kcal/mol")
show("RT ln10 after the rise", ln10rt_hot, "kcal/mol per pKa unit", 4)
show("error if E(II/I) replaces mean", first_wave_error, "kcal/mol")
show("uncertainty of pKa (assumed)", S_PKA, "", 1)
show("uncertainty of each E (assumed)", S_E, "V")
show("uncertainty of G(H+ -> H-) (assumed)", S_G, "kcal/mol", 1)
show("uncertainty of hydricity", sigma, "kcal/mol")
show("same from random sampling", draws.std(), "kcal/mol")
print("all assertions hold")
```

Printed output:

```
temperature: 298.15 K
RT ln10: 1.3642 kcal/mol per pKa unit
2F: 46.121 kcal/mol per V
simulated sets of free energies: 12
largest cycle mismatch: 6.0e-08 kcal/mol
lowest E(II/I)-E(I/0) in sets: -0.350 V
highest E(II/I)-E(I/0) in sets: 0.306 V
EXAMPLE (rough round inputs)
pKa of MH+: 14.0
E(II/I) vs Fc+/Fc: -0.70 V
E(I/0) vs Fc+/Fc: -0.90 V
two-electron potential: -0.80 V
G(H+ -> H-): 80.0 kcal/mol
H2 heterolysis free energy: 76.0 kcal/mol
implied E(H+/H2) vs Fc+/Fc: -0.087 V
acidity term: 19.10 kcal/mol
oxidation term: -36.90 kcal/mol
HYDRICITY: 62.20 kcal/mol
HYDRICITY: 260.3 kJ/mol
HYDRICITY per molecule: 2.697 eV
acceptor: hydricity of AH: 64.0 kcal/mol
exchange free energy: -1.80 kcal/mol
exchange equilibrium constant: 20.8
converted fraction, formula: 0.8201
converted fraction, Gibbs minimum: 0.8201
threshold pKa for H2: 10.1
2 MH+ -> M2+ + M0 + H2: 5.30 kcal/mol
NEGLECTED EFFECTS AND ERRORS
relative permittivity (rough): 36
ionic strength: 0.10 mol/L
closest approach of ion centres (assumed): 5.0 angstrom
Bjerrum length: 15.6 angstrom
screening length: 6.5 angstrom
ln gamma, unit charge, formula: -0.6760
ln gamma, unit charge, numerical: -0.6760
electrolyte shift of hydricity: -1.60 kcal/mol
part in potential vs Fc+/Fc: -0.80 kcal/mol
solvent binding (assumed): -1.0 kcal/mol
hydricity shift by binding: -1.10 kcal/mol
temperature rise: 25 K
reaction entropy size (assumed): 20 cal/(mol K)
size of thermal shift: 0.50 kcal/mol
RT ln10 after the rise: 1.4786 kcal/mol per pKa unit
error if E(II/I) replaces mean: 4.61 kcal/mol
uncertainty of pKa (assumed): 0.3
uncertainty of each E (assumed): 0.02 V
uncertainty of G(H+ -> H-) (assumed): 1.0 kcal/mol
uncertainty of hydricity: 1.26 kcal/mol
same from random sampling: 1.26 kcal/mol
all assertions hold
```
